# Static coupled-perturbed Kohn-Sham equations and the screening of polarizabilities: a program that tests the result

```python
"""Static coupled-perturbed Kohn-Sham response of closed-shell molecules.

Result under test, for a field F adding +F*z to each electron's energy:
    (gap + 4 K) U = -z,    alpha = 4 z^T (gap + 4 K)^(-1) z,
    alpha0 = 4 z^T gap^(-1) z   (sum over orbitals, frozen potential).
gap : virtual minus occupied orbital energy, one entry per orbital pair
z   : dipole matrix element of each occupied-virtual pair
K   : Hartree plus exchange-correlation kernel between pair densities
U   : first-order orbital coefficients per unit field
For two orbitals alpha = alpha0 / (1 + 4 K / gap), below alpha0 if K > 0
and z is nonzero.
Hartree atomic units are used throughout.
"""
from types import SimpleNamespace
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, dft, lib

lib.num_threads(1)
FIELD = 1.0e-3
LDA = "lda,vwn"


def ground_state(mol, xc, field=0.0, start=None):
    """Self-consistent Kohn-Sham solution in a static field along z."""
    mf = dft.RKS(mol)
    mf.xc = xc
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 100
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    core = core + field * mol.intor("int1e_r")[2]
    mf.get_hcore = lambda *args: core
    guess = None
    if start is not None:
        mf.grids = start.grids
        guess = np.array(start.make_rdm1())
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def response(mf, xc_scale=1.0):
    """Polarizabilities from orbitals, gaps and explicit kernel integrals."""
    mol = mf.mol
    nocc = mol.nelectron // 2
    occ, vir = mf.mo_coeff[:, :nocc], mf.mo_coeff[:, nocc:]
    gap = (mf.mo_energy[None, nocc:] - mf.mo_energy[:nocc, None]).ravel()
    z = (occ.T @ mol.intor("int1e_r")[2] @ vir).ravel()
    k_h = np.einsum("pqrs,pi,qa,rj,sb->iajb", mol.intor("int2e"),
                    occ, vir, occ, vir, optimize=True)
    k_h = k_h.reshape(gap.size, gap.size)
    ao = dft.numint.eval_ao(mol, mf.grids.coords)
    phi_occ, phi_vir = ao @ occ, ao @ vir
    density = 2.0 * np.sum(phi_occ**2, axis=1)
    f_xc = dft.libxc.eval_xc(LDA, density, spin=0, deriv=2)[2][0]
    pairs = (phi_occ[:, :, None] * phi_vir[:, None, :]).reshape(len(ao), -1)
    weight = mf.grids.weights * f_xc * xc_scale
    k_xc = pairs.T @ (weight[:, None] * pairs)
    hessian = np.diag(gap) + 4.0 * (k_h + k_xc)
    assert np.linalg.eigvalsh(hessian)[0] > 0.0
    assert np.linalg.eigvalsh(k_h)[0] > -1e-10
    u = np.linalg.solve(hessian, -z)
    alpha_h = 4.0 * z @ np.linalg.solve(np.diag(gap) + 4.0 * k_h, z)
    return SimpleNamespace(gap=gap, z=z, k_h=k_h, k_xc=k_xc, u=u,
                           alpha0=4.0 * np.sum(z**2 / gap),
                           alpha_h=alpha_h, alpha=-4.0 * z @ u)


def finite_field(mf):
    """Polarizability from dipoles of two self-consistent calculations."""
    plus = ground_state(mf.mol, mf.xc, FIELD, mf)
    minus = ground_state(mf.mol, mf.xc, -FIELD, mf)
    change = np.array(plus.make_rdm1()) - np.array(minus.make_rdm1())
    slope = change / (2.0 * FIELD)
    alpha = -np.sum(slope * mf.mol.intor("int1e_r")[2])
    return alpha, slope, plus, minus


def partial_response(mf, hartree_responds):
    """Finite-field response with the xc potential held frozen."""
    mol = mf.mol
    overlap, z_ao = mol.intor("int1e_ovlp"), mol.intor("int1e_r")[2]
    eri = mol.intor("int2e")
    fock0, dm0 = np.array(mf.get_fock()), np.array(mf.make_rdm1())
    nocc = mol.nelectron // 2
    dipoles = []
    for field in (FIELD, -FIELD):
        dm = dm0.copy()
        for _ in range(200):
            fock = fock0 + field * z_ao
            if hartree_responds:
                fock = fock + np.einsum("pqrs,rs->pq", eri, dm - dm0)
            occ = eigh(fock, overlap)[1][:, :nocc]
            new = 2.0 * occ @ occ.T
            error = np.max(np.abs(new - dm))
            dm = 0.5 * (dm + new)
            if error < 1e-12:
                break
        assert error < 1e-10
        dipoles.append(-np.sum(dm * z_ao))
    return (dipoles[0] - dipoles[1]) / (2.0 * FIELD)


def close(a, b, rel=1e-4):
    """Relative agreement; finite fields leave errors of order FIELD**2."""
    return abs(a - b) < rel * abs(b)


# Two-orbital molecule: hydrogen in a minimal basis.
bond = 1.4
h2_atoms = [["H", (0, 0, -bond / 2)], ["H", (0, 0, bond / 2)]]
h2 = gto.M(atom=h2_atoms, unit="Bohr", basis="sto-3g", verbose=0)
mf = ground_state(h2, LDA)
r = response(mf)
assert r.gap.size == 1
sign = np.sign(r.z[0])
gap, z, u = r.gap[0], sign * r.z[0], sign * r.u[0]
k_h, k_xc = r.k_h[0, 0], r.k_xc[0, 0]
k = k_h + k_xc
alpha_ff, dm_slope, plus, minus = finite_field(mf)
assert close(r.alpha0 / (1.0 + 4.0 * k / gap), alpha_ff)
assert k_h > 0.0 and k_xc < 0.0 and k > 0.0
assert r.alpha_h < alpha_ff < r.alpha0

# The energy in the field must give the same polarizability.
alpha_energy = -(plus.e_tot + minus.e_tot - 2.0 * mf.e_tot) / FIELD**2
assert close(alpha_energy, r.alpha, 5e-4)

# Frozen potential, and Hartree potential alone responding.
alpha_frozen = partial_response(mf, False)
alpha_hartree = partial_response(mf, True)
assert close(alpha_frozen, r.alpha0)
assert close(alpha_hartree, r.alpha_h)

# Effective perturbation and its Hartree part, from the actual potentials.
g, s = mf.mo_coeff[:, 0], sign * mf.mo_coeff[:, 1]
fock_slope = (np.array(plus.get_fock()) - np.array(minus.get_fock()))
z_eff = s @ fock_slope @ g / (2.0 * FIELD)
j_slope = np.einsum("pqrs,rs->pq", h2.intor("int2e"), dm_slope)
v_h = s @ j_slope @ g
v_xc = z_eff - z - v_h
assert close(z_eff, z * gap / (gap + 4.0 * k))
assert close(v_h, 4.0 * k_h * u) and close(v_xc, 4.0 * k_xc * u, 5e-4)
assert v_h < 0.0 < v_xc

# Energy curvature when the occupied orbital is rotated into the virtual.
angle = 0.01


def rotated_energy(theta):
    orbital = np.cos(theta) * g + np.sin(theta) * s
    return mf.energy_tot(dm=2.0 * np.outer(orbital, orbital))


curvature = (rotated_energy(angle) + rotated_energy(-angle)
             - 2.0 * rotated_energy(0.0)) / angle**2
assert close(curvature, 4.0 * (gap + 4.0 * k), 1e-3)

# Counterexample: scaled xc functional whose kernel outweighs Hartree.
scale = round(1.2 * k_h / abs(k_xc), 4)
mf_s = ground_state(h2, f"{scale:.4f}*LDA,{scale:.4f}*VWN")
rs = response(mf_s, scale)
k_s = rs.k_h[0, 0] + rs.k_xc[0, 0]
alpha_s_ff = finite_field(mf_s)[0]
assert k_s < 0.0 and close(rs.alpha, alpha_s_ff)
assert alpha_s_ff > rs.alpha0

# Matrix equation: larger basis, then several occupied orbitals.
h2_big = gto.M(atom=h2_atoms, unit="Bohr", basis="aug-cc-pvdz", verbose=0)
water = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, 1.43, 1.11)],
                    ["H", (0, -1.43, 1.11)]],
              unit="Bohr", basis="6-31g", verbose=0)
larger = []
for name, mol in (("H2 aug-cc-pVDZ", h2_big), ("H2O 6-31G", water)):
    mf_m = ground_state(mol, LDA)
    rm = response(mf_m)
    ff = finite_field(mf_m)[0]
    assert close(rm.alpha, ff)
    assert ff < rm.alpha0
    larger.append((name, rm, ff))

# Ordering of the polarizabilities for random positive semidefinite kernels.
rng = np.random.default_rng(4)
for _ in range(100):
    gaps, dip = rng.uniform(0.2, 2.0, 6), rng.normal(size=6)
    root = rng.normal(size=(6, 3))
    coupled = np.diag(gaps) + 4.0 * root @ root.T
    assert dip @ np.linalg.solve(coupled, dip) <= np.sum(dip**2 / gaps)

angstrom3 = (physical_constants["Bohr radius"][0] * 1e10) ** 3
print("H2, STO-3G, LDA (Slater exchange, VWN correlation)")
print(f"bond length                        {bond:.2f} bohr")
print(f"field step                         {FIELD:.4f} a.u.")
print(f"occupied orbital energy            {mf.mo_energy[0]:.5f} hartree")
print(f"virtual orbital energy             {mf.mo_energy[1]:.5f} hartree")
print(f"gap                                {gap:.5f} hartree")
print(f"dipole element z                   {z:.5f} bohr")
print(f"Hartree kernel element K_H         {k_h:.5f} hartree")
print(f"xc kernel element K_xc             {k_xc:.5f} hartree")
print(f"total kernel element K             {k:.5f} hartree")
print(f"gap + 4K                           {gap + 4 * k:.5f} hartree")
print(f"screening factor 1 + 4K/gap        {1 + 4 * k / gap:.5f}")
print(f"response coefficient U             {u:.5f} a.u.")
print(f"alpha0, sum over orbitals          {r.alpha0:.4f} bohr^3")
print(f"alpha0, frozen-potential field     {alpha_frozen:.4f} bohr^3")
print(f"alpha, Hartree kernel only         {r.alpha_h:.4f} bohr^3")
print(f"alpha, Hartree-only iteration      {alpha_hartree:.4f} bohr^3")
print(f"alpha, full kernel                 {r.alpha:.4f} bohr^3")
print(f"alpha, finite-field dipole         {alpha_ff:.4f} bohr^3")
print(f"alpha, finite-field energy         {alpha_energy:.4f} bohr^3")
print(f"alpha0 converted                   {r.alpha0*angstrom3:.4f} angstrom^3")
print(f"alpha converted                    {r.alpha*angstrom3:.4f} angstrom^3")
print(f"ratio alpha/alpha0                 {r.alpha / r.alpha0:.4f}")
print(f"induced Hartree element per field  {v_h:.5f} bohr")
print(f"induced xc element per field       {v_xc:.5f} bohr")
print(f"effective dipole element           {z_eff:.5f} bohr")
print(f"rotation angle step                {angle:.3f} rad")
print(f"energy curvature, rotation         {curvature:.4f} hartree")
print(f"4(gap + 4K)                        {4*(gap + 4*k):.4f} hartree")
print("Scaled xc functional, same molecule and basis")
print(f"xc scale factor                    {scale:.4f}")
print(f"gap                                {rs.gap[0]:.5f} hartree")
print(f"total kernel element K             {k_s:.5f} hartree")
print(f"alpha0                             {rs.alpha0:.4f} bohr^3")
print(f"alpha, full kernel                 {rs.alpha:.4f} bohr^3")
print(f"alpha, finite-field dipole         {alpha_s_ff:.4f} bohr^3")
for name, rm, ff in larger:
    low_h = np.linalg.eigvalsh(rm.k_h)[0]
    low = np.linalg.eigvalsh(rm.k_h + rm.k_xc)[0]
    print(f"{name}, LDA, {rm.gap.size} orbital pairs")
    print(f"alpha0                             {rm.alpha0:.4f} bohr^3")
    print(f"alpha, full kernel                 {rm.alpha:.4f} bohr^3")
    print(f"alpha, finite-field dipole         {ff:.4f} bohr^3")
    print(f"lowest eigenvalue of K_H           {low_h:.6f} hartree")
    print(f"lowest eigenvalue of K             {low:.6f} hartree")
print("all good")
```

Output:

```
H2, STO-3G, LDA (Slater exchange, VWN correlation)
bond length                        1.40 bohr
field step                         0.0010 a.u.
occupied orbital energy            -0.34726 hartree
virtual orbital energy             0.40042 hartree
gap                                0.74768 hartree
dipole element z                   0.93102 bohr
Hartree kernel element K_H         0.18126 hartree
xc kernel element K_xc             -0.06969 hartree
total kernel element K             0.11157 hartree
gap + 4K                           1.19396 hartree
screening factor 1 + 4K/gap        1.59689
response coefficient U             -0.77977 a.u.
alpha0, sum over orbitals          4.6373 bohr^3
alpha0, frozen-potential field     4.6373 bohr^3
alpha, Hartree kernel only         2.3543 bohr^3
alpha, Hartree-only iteration      2.3543 bohr^3
alpha, full kernel                 2.9039 bohr^3
alpha, finite-field dipole         2.9039 bohr^3
alpha, finite-field energy         2.9039 bohr^3
alpha0 converted                   0.6872 angstrom^3
alpha converted                    0.4303 angstrom^3
ratio alpha/alpha0                 0.6262
induced Hartree element per field  -0.56536 bohr
induced xc element per field       0.21736 bohr
effective dipole element           0.58302 bohr
rotation angle step                0.010 rad
energy curvature, rotation         4.7755 hartree
4(gap + 4K)                        4.7759 hartree
Scaled xc functional, same molecule and basis
xc scale factor                    3.1213
gap                                0.73186 hartree
total kernel element K             -0.03625 hartree
alpha0                             4.7375 bohr^3
alpha, full kernel                 5.9082 bohr^3
alpha, finite-field dipole         5.9082 bohr^3
H2 aug-cc-pVDZ, LDA, 17 orbital pairs
alpha0                             10.0264 bohr^3
alpha, full kernel                 7.3343 bohr^3
alpha, finite-field dipole         7.3345 bohr^3
lowest eigenvalue of K_H           0.000169 hartree
lowest eigenvalue of K             -0.020999 hartree
H2O 6-31G, LDA, 40 orbital pairs
alpha0                             6.7891 bohr^3
alpha, full kernel                 4.9225 bohr^3
alpha, finite-field dipole         4.9226 bohr^3
lowest eigenvalue of K_H           0.000000 hartree
lowest eigenvalue of K             -0.003672 hartree
all good
```
